The Lamb-shift logarithm as a contact potential in second order

Q. The logarithm in the one-loop Lamb shift is said to act as a contact potential. Taken to second order it should give a two-loop shift with three logarithms. I doubt that the square of a delta function yields a trustworthy coefficient. What exactly is being claimed?

A. Take an electron of mass m in an nS state around a point nucleus of charge Ze and infinite mass, with H = p²/(2m) + V, V = −Zαħc/r and unperturbed energy E. Define

L = ln[(Zα)⁻²], a = ħ/(Zαmc), E_C = (Zα)²mc² = ħ²/(ma²).

For small Zα the two-loop shift contains a term

ΔE = mc² (α/π)² (Zα)⁶ n⁻³ [B63 L³ + O(L²)],

and the task is the number B63. Your doubt is justified: the literal second-order sum diverges, and the simplest cutoff gives a wrong coefficient. The right one needs the origin of each logarithm.

Q. Then start with the potential itself.

A. Photons with energy k = ħω well below mc² are treated in the dipole approximation: the vector potential A does not depend on position, and the coupling is (e/m) p·A. For k above Zα mc² the wavelength is shorter than the atom, but the approximation still holds. The phase factors of emission and absorption combine and only replace p by p − ħq in the intermediate H, with ħq = k/c. This recoil adds k²/(2mc²) − ħq·p/m to k. The first part is small for k ≪ mc², and the second is of relative size v/c and averages out over directions in first order. The A² term is then the same for all states. A mode with polarization ε in volume Ω has amplitude √(ħ/(2ε₀ωΩ)), so second-order perturbation theory gives

ΔE₁ = ∫ ω²dω dΩ_k/((2π)³c³) · e²ħ/(2ε₀ωm²) · Σ_ε ⟨p·ε (E−H−k)⁻¹ p·ε⟩.

The polarization sum averaged over directions turns ε_i ε_j into (2/3)δ_ij, and the solid angle is 4π. With ω dω = k dk/ħ² and e² = 4πε₀αħc,

ΔE₁ = κ ∫ dk k ⟨p·(E−H−k)⁻¹ p⟩, κ = e²/(6π²ε₀ħm²c³) = 2α/(3πm²c²).

Now use k/(E−H−k) = −1 + (H−E)/(H−E+k). The piece −κ⟨p²⟩∫dk has the form of a change of m in p²/(2m) and is cancelled by mass renormalization. What remains is

ΔE₁ = κ ∫ (dk/k) S(k), S(k) = k ⟨p·(H−E)(H−E+k)⁻¹ p⟩.

For k ≫ E_C the denominator becomes k, so S → ⟨p·(H−E)p⟩. In an eigenstate, expanding the double commutator and using (H−E)ψ = 0 on both sides gives ⟨[p_i,[H,p_i]]⟩ = 2⟨p·(H−E)p⟩. Since [V,p_i] = iħ∂_iV and [p_i, iħ∂_iV] = ħ²∂_i∂_iV,

S → ½ħ²⟨∇²V⟩ = 2πZαħ³c |ψ(0)|²,

where ∇²(−1/r) = 4πδ³(r). Each interval dk/k thus acts, in first order, like the repulsive potential c₁δ³(r) with

c₁ = 2πκZαħ³c = (4/3)αZα ħ³/(m²c).

Below k ~ E_C, S loses this constant value and vanishes as k → 0. For n ≥ 3 it also has poles there, at the energies of transitions to lower P states, and the integral is a principal value. The nonrelativistic treatment ends at k ~ mc², so the interval has length ln(mc²/E_C) = L up to constants, and the one-loop logarithm is c₁L|ψ(0)|².

From here on lengths are in units of a and energies in units of E_C. Then H = p²/2 − 1/r, κ becomes κ(ħ/a)² = (2α/3π)(Zα)², c₁ = 2πκ, ψ₀² ≡ |ψ(0)|² = 1/(πn³), and the top of the photon range is k = (Zα)⁻², that is ln k = L. The program confirms κ with explicit polarization vectors and finds S/(2πψ₀²) = 0.99972 at k = 10⁸ for 1S and 2S.

Q. Second order needs the reduced Green function at the origin twice. That is infinite.

A. It is, and the form of the infinity carries the information. Let G′ = [1/(E−H)]′, the prime removing the state ψ. Under H → H + λδ³(r) the first-order changes are λψ₀² in the energy and λδψ in the state, with δψ(r) = G′(r,0)ψ₀ and

(H−E)δψ = −δ³(r)ψ₀ + ψ₀²ψ, ⟨ψ|δψ⟩ = 0.

Try δψ = A/r + B ln r + … near the origin. The delta function fixes A: −½∇²(A/r) = 2πAδ³(r) must equal −ψ₀δ³(r), so A = −ψ₀/(2π). The Coulomb term acting on A/r leaves −A/r². With ∇² ln r = 1/r², the logarithm supplies −B/(2r²), and no other term is as singular, because E enters only at order 1/r. Hence B = −2A = ψ₀/π, and for every n

G′(r,0) = −1/(2πr) + (1/π) ln r + const + O(r ln r).

For 1S the solution is elementary. Put δψ = ψu with ψ = e^(−r)/√π; since ψ′ = −ψ, the equation for r > 0 becomes −½∇²u + u′ = 1/π. Try u = (1/2π)(−1/r + 2 ln r + 2r + C). With ∇²r = 2/r, the bracket gives −½∇² → −1/r² − 2/r and the derivative 1/r² + 2/r + 2; the sum is 2, and 2/(2π) = 1/π as required. Orthogonality means ⟨u⟩ = 0. With ⟨1/r⟩ = 1, ⟨r⟩ = 3/2 and ⟨ln r⟩ = 3/2 − γ − ln 2 (from ∫₀^∞ s²e^(−s) ln s ds = 2(3/2 − γ) with s = 2r),

−1 + (3 − 2γ − 2 ln 2) + 3 + C = 0, C = 2γ + 2 ln 2 − 5 = −2.459274.

The program checks the 1S and 2S solutions against the Whittaker form of the full Coulomb Green function with its pole removed, and finds π times the logarithmic coefficient to be 1.00001 for n = 1, 2, 3.

Q. Good. The potential cannot be sharper than the Compton wavelength, so I cut there. What comes out?

A. In these units ħ/(mc) = Zα, and ln(Zα) = −L/2. The logarithmic part of (c₁L)²ψ₀²G′(r,0) at r = Zα is

(2πκL)² · 1/(πn³) · (1/π) · (−L/2) = −2κ²L³/n³.

With κ² = (4/9)(α/π)²(Zα)⁴ and the unit E_C = (Zα)²mc², the coefficient of mc²(α/π)²(Zα)⁶L³/n³ is −8/9. This is not B63.

Q. Why not? Every factor was derived.

A. The strength c₁L was derived as an expectation value in ψ, by expanding in (H−E)/k. In second order the potential scatters the electron into states of energy ε ~ 1/r², and ln r collects all r from 1 down to Zα, so ε runs over the whole range from 1 to (Zα)⁻². A photon with k < ε cannot be expanded that way. The frozen estimate lets every photon act as a sharp contact term for every ε.

Q. Then the potential picture collapses, and I need the reducible, nested, crossed and seagull diagrams one by one.

A. They can be summed at once. The order-α² energy is a sum over pairs of photon modes, each pair counted once. In each pair call the softer photon 1 and the harder photon 2, and take k₁ ≪ k₂. Treat photon 1 exactly. With electron charge q = −e (in units with m = 1), let

π = p − qA₁, H₁ = π²/2 + V + H_γ1, H₁Ψ = E₁Ψ,

where H_γ1 is the free energy of mode 1. The full kinetic term (π − qA₂)²/2 couples photon 2 through π·A₂, which contains the seagull A₁·A₂, and through A₂², a constant. The derivation above then repeats with p → π and H → H₁. The piece −⟨π²⟩ renormalizes the mass in π²/(2m), and the interval dk₂/k₂ gives

κ (dk₂/k₂) ⟨Ψ|π·(H₁−E₁)π|Ψ⟩ = κ (dk₂/k₂) ½⟨Ψ|[π_i,[H₁,π_i]]|Ψ⟩.

In the dipole approximation the components of π commute, because A₁ does not depend on r. So [H₁,π_i] = [V,p_i] − q[H_γ1,A₁i]. The first part gives ∇²V as before. The second gives q²[A₁i,[H_γ1,A₁i]], and since [H_γ1,A₁i] is linear in the creation and annihilation operators, this is a c-number that shifts all levels alike. Photon 2 therefore contributes c₁(dk₂/k₂)⟨δ³(r)⟩ in the dressed state Ψ. By the Hellmann–Feynman theorem ⟨δ³(r)⟩_Ψ = ∂E₁/∂λ under V → V + λδ³(r), and at order α the part of E₁ due to photon 1 is κ(dk₁/k₁)S(k₁), once H₁ includes the mass counterterm for photon 1, which cancels the piece −κ dk₁⟨p²⟩ and, being a multiple of π², commutes with π and leaves the double commutator unchanged. With δS ≡ ∂S/∂λ at λ = 0, the two-photon energy is, apart from a power term given below,

ΔE = κ ∫ (dk₁/k₁) δS(k₁) · c₁ ∫_(k₂>k₁) dk₂/k₂ = κc₁ ∫ (dk₁/k₁) δS(k₁) (L − ln k₁).

The omitted term comes from the same counterterm. It multiplies π²/2 by 1 + 2κdk₁, and with it the coupling π·A₂, so the strength of photon 2 is multiplied by 1 + 4κdk₁. This adds 4κc₁ψ₀² ∫dk₁ (L − ln k₁) = 4κc₁ψ₀² (Zα)⁻², which comes from k ~ mc², belongs to order α²(Zα)⁴ and has no logarithm. It is left out from here on.

Since Ψ is exact in photon 1, every ordering of the two photon lines is included. The band where k₁ and k₂ lie within a fixed factor of each other has width of order one in ln(k₂/k₁) and costs one power of L. The program tests the replacement of photon 2 by a potential, without the mass counterterm, on a one-dimensional anharmonic particle coupled to one mode and diagonalized: the part of the hard-photon term that depends on the soft coupling, c-number removed, is −0.00365, and the same part of ∂E₁/∂λ for the potential λV″/2 is −0.00365.

Q. So everything rests on δS. How is it computed with a delta function in H?

A. Write S = k⟨pψ|f(H−E)|pψ⟩ with f(y) = y/(y+k). Three things could vary. Since f = 1 − k/(y+k), the operator H inside f varies only through the resolvent, and this change is k times the expectation value of δ³(r) in (H−E+k)⁻¹pψ. The function pψ itself keeps the size ψ₀ at the cusp, but the resolvent turns it into a regular P wave, which vanishes like r at the origin and does not feel δ³(r). The energy rises by ψ₀², which adds −ψ₀²f′ with f′ = k/(y+k)². The state changes in bra and ket. For this last piece, (H−E)pψ = [V,p]ψ = i(∇V)ψ. Define the real vector function

χ = k(H−E+k)⁻¹(∇V)ψ.

Then 2⟨pδψ|iχ⟩ = 2∫(−i∇δψ)*·iχ d³r = −2∫∇δψ·χ d³r, because (−i)* · i = −1. Altogether

δS(k) = −2∫∇δψ·χ d³r − ψ₀² ‖k(H−E+k)⁻¹pψ‖².

The second term tends to the constant −ψ₀²⟨p²⟩ = −ψ₀²/n² at large k. In the first, ∇V = r̂/r², so χ = r̂ g(r) with the l = 1 radial equation

−½(g″ + 2g′/r − 2g/r²) − g/r + (k−E)g = kψ/r²,

and the term equals −8π∫r²δψ′g dr. For r ≪ k^(−1/2) the centrifugal term g/r² balances the source, so g → kψ₀, and the integral converges at the origin, where r²δψ′ → ψ₀/(2π). For r ≫ k^(−1/2) the term kg balances the source, so g ≈ ψ/r². Nothing is infinite: photon 1 supplies the cutoff, at the radius k^(−1/2).

Q. Show me the large-k behaviour, with signs.

A. A logarithm of k at order k⁰ arises from a 1/r term of the integrand in k^(−1/2) ≪ r ≪ 1. There ψ = ψ₀(1 − r + …) for every n, because the 1/r terms of the Schrödinger equation, −ψ′(0)/r − ψ₀/r, must cancel. From the expansion of G′,

δψ′ = (ψ₀/2π)(1/r² + 2/r + O(ln r)), g = ψ₀(1/r² − 1/r + …),

−8π r²δψ′g = −4ψ₀²(1 + 2r)(1/r² − 1/r) + … = −4ψ₀²(1/r² + 1/r + …).

The 1/r term integrates to −4ψ₀² · ½ ln k = −2ψ₀² ln k. Corrections to g from expanding in (H−E)/k bring factors 1/(kr²) or smaller. At total order k⁰ they give integrands k^(−j) r^(−1−2j) with j ≥ 1, which converge at large r and add only constants from r ~ k^(−1/2).

The 1/r² term gives a power √k, whose coefficient follows with the Coulomb field dropped from the resolvent and ψ replaced by ψ₀. Integrate by parts (the surface term r²δψ g vanishes at the origin) to get 2∫δψ ∇·χ d³r. In momentum space δψ → −2ψ₀/p², from 1/r → 4π/p², and ∇·χ → 4πψ₀ · 2k/(p²+2k), from ∇²V = 4πδ³(r). With d³p/(2π)³ = p²dp/(2π²) and ∫₀^∞dp/(p²+2k) = π/(2√(2k)),

2 · (−2ψ₀)(4πψ₀) · (1/2π²) · 2k · π/(2√(2k)) = −8ψ₀²k/√(2k) = −4ψ₀²√(2k).

Hence

δS(k) = ψ₀²[−4√(2k) − 2 ln k + b_n + O(k^(−1/2) ln k)],

where the last order comes from the ln r term of δψ′ in the region r ~ k^(−1/2). The program solves the radial equation numerically, after checking the solver on two exact solutions, and fits all coefficients freely. It finds −4.00000 and −2.0000 for both 1S and 2S. The state dependence sits in the constant, b₁ = −1.159 and b₂ = +1.319.

The logarithm has a plain reading. A contact term 2πδ³(r), the limit of S, would change by 2 · 2πψ₀²G′ under the perturbation. The logarithmic part of G′ at r = k^(−1/2) gives 4πψ₀² · (1/π) · (−½ ln k) = −2ψ₀² ln k, the same value. For the logarithm, photon 1 acts as a contact term resolved only down to the radius k^(−1/2), and ln k = ∫dε/ε over intermediate energies 1 < ε < k.

Q. The root is far larger than the logarithm. You cannot simply drop it.

A. It belongs to a different order. With Λ = (Zα)⁻² and k = Λu,

∫₀^Λ (dk/k) √(2k) ln(Λ/k) = √(2Λ) ∫₀¹ u^(−1/2) ln(1/u) du = 4√(2Λ).

This is 1/(Zα) times a pure number, so it is of order α²(Zα)⁵ with no logarithm. It comes from k ~ mc², where the dipole treatment fails and a relativistic calculation fixes the true coefficient. Stopping the integral at k ~ 1 instead of 0 removes a piece of size L, a single logarithm at order (Zα)⁶. The frozen estimate has a term of the same power, from −1/(2πr) at r = Zα, but multiplied by (c₁L)², so it would put L² at order (Zα)⁵, where the ordered integral above has no logarithm.

Q. You gave photon 1 a finite resolution but kept photon 2 as a sharp delta. That is inconsistent.

A. Photon 2 resolves ρ ~ k₂^(−1/2), which is finer than k₁^(−1/2). To see what this costs, model its potential by the normalized profile W = e^(−r/ρ)/(8πρ³); the profile is a model, and only the scaling with ρ is used. Near the origin −½∇²δψ = −Wψ₀, so by Gauss's theorem r²δψ′ equals ψ₀/(2π) times the fraction of W inside r. The missing fraction is e^(−s)(1 + s + s²/2) with s = r/ρ, and its integral over r is 3ρ. In that region g = kψ₀, so

Δ(δS) = +8π · (ψ₀/2π) · kψ₀ · 3ρ = 12ψ₀²kρ.

The direct action of W on the P wave is smaller by a further factor of ρ, since k(H−E+k)⁻¹pψ is of size r√k near the origin. Put ρ = k₂^(−1/2): integrating k₁/√k₂ over dk₁/k₁ up to k₂ gives √k₂, and integrating that over dk₂/k₂ gives again a power dominated by the top. The smearing alters the (Zα)⁵ coefficient and feeds no L³. For 1S at k = 10⁴ the program finds Δ(δS)/(ψ₀²kρ) = 12.328 at ρ = 10⁻⁵, and doubling ρ multiplies the change by 1.9962. The excess over 12 has a known source. For 1S, ⟨W⟩ = (1/(2πρ³)) · 2/(2+1/ρ)³ = ψ₀²(1+2ρ)⁻³ ≈ ψ₀²(1−6ρ), and δψ′ outside the profile scales with ⟨W⟩. This multiplies the root term by 1−6ρ and adds 24√(2/k) to the ratio, about one third at this k.

Q. Accepting all that, what is B63?

A. Insert the logarithmic term, put x = ln k₁ and c₁ = 2πκ:

ΔE = 2πκ² ∫₀^L (L−x)(−2ψ₀²x) dx = −4πκ²ψ₀² (L³/2 − L³/3) = −4πκ²ψ₀² L³/6.

With ψ₀² = 1/(πn³) this is −(2/3)κ²L³/n³, and κ² = (4/9)(α/π)²(Zα)⁴ in the unit (Zα)²mc² gives

ΔE = −(8/27) mc² (α/π)² (Zα)⁶ L³/n³, B63 = −8/27.

The constant b_n multiplies ∫₀^L(L−x)dx = L²/2, and the region k₁ of order one or less gives at most L (for n ≥ 3 with the derivative ∂/∂λ taken after the principal value), so neither touches the cubic term. The sign is negative for every n because the high-energy intermediate states lie above E. States with l > 0 have ψ₀ = 0 and get no L³ term from this mechanism.

Q. That is a third of the frozen value. Is the third an accident?

A. It is a volume. Write both results with the prefactor −c₁²ψ₀²/(2π). The frozen estimate is this prefactor times L·L·L, the cube spanned by the logarithms y = ln ε, x₁ = ln k₁, x₂ = ln k₂, each running freely from 0 to L. The true result is −4πκ²ψ₀²L³/6 = −(c₁²ψ₀²/2π) · 2 · L³/6. The cube splits into six orderings of volume L³/6, and only the two with ε below both photon energies contribute. Doing the photon integrals first,

ΔE = −(c₁²ψ₀²/2π) ∫₀^L (L−y)² dy = −(c₁²ψ₀²/2π) L³/3.

This is second-order perturbation theory with the reduced Green function, but with a running strength c₁ ln(mc²/ε) at each vertex, which equals c₁L for ε ~ E_C and vanishes at ε ~ mc². In that form the contact-potential statement holds, for the leading logarithm only. The Green function carries the unit 1/(E_C a³) = m/(ħ²a), so in SI

ΔE = −c₁² |ψ(0)|² [m/(2πħ²a)] L³/3.

As a numerical check, the program integrates the computed 1S function D(x) = δS + 4ψ₀²√(2k) with the weight L−x. The third derivative of that integral in L is D′(L), expected to approach −2ψ₀² = −2/π = −0.63662. The third difference over L = 19 to 22 is −0.63724, which gives −0.29658 against −8/27 = −0.29630 and a ratio of 0.33366 to the frozen value. The deviation is 0.1 % of the exact coefficient; its size follows from the k^(−1/2) ln k term. For 1S the ln r part of r²δψ′ is (ψ₀/2π)(−2r² ln r), and with the Coulomb field dropped g − ψ₀/r² = −ψ₀e^(−μr)(1/r² + μ/r), μ = √(2k). Then −8π∫r²δψ′g gains −8ψ₀²∫ln r e^(−μr)(1 + μr) dr, whose logarithmic part is 16ψ₀² ln μ/μ → 8ψ₀² ln k/√(2k). The slope of this term in x = ln k at the midpoint x = 20.5 is about −6×10⁻⁴, the size of the difference −0.63724 + 0.63662. The check tests the slope of δS and takes the weight L−x from the derivation.

Q. You have used only nonrelativistic dipole photons. Spin, retardation, vacuum polarization and the region k ~ mc² could bring cubes of their own.

A. Here I have a counting argument, which the program does not test. A power of L comes from an integral dk/k or dε/ε over the range between E_C and mc², so L³ needs three such integrals: both photon energies and an electron energy. Each dipole photon carries κ ∝ α(Zα)², and κ²E_C is already α²(Zα)⁶mc². A relativistic, spin or retardation correction carries a relative factor k/mc² or ε/mc², which is (Zα)² at the bottom of the range and of order one at the top. Either it stays of order (Zα)² and leaves this order, or it turns an integral dk/k into dk/mc², which is dominated by k ~ mc² and loses its logarithm. If one loop is hard, with k ~ mc², it has a single scale and gives a constant: the anomalous moment, the nonlogarithmic part of the contact term, or the vacuum-polarization contact term. That removes one of the three integrals and leaves at most L². Shifting the ends of the logarithmic ranges by constants changes the cubic term by at most order L². If the common length of all three ranges goes from L to L + s, L³ changes by 3sL² at leading order.

The result fails when the range closes or is cut. It is the leading term of an expansion in 1/L and describes the α²(Zα)⁶ shift only for L large compared with the constants s. It assumes a nuclear radius small compared with ħ/(mc), since the logarithm of G′ is used down to that distance. Recoil is left out.

Q. Put numbers on it.

A. Take hydrogen-like Si¹³⁺, Z = 14, as a point nucleus of infinite mass; its radius, roughly 3 fm, is far below ħ/(mc) = 3.86159×10⁻¹³ m. With α = 7.29735×10⁻³ and mc² = 8.18711×10⁻¹⁴ J,

Zα = 0.102163, L = −2 ln 0.102163 = 4.56237, L³ = 94.967,

a = 3.86159×10⁻¹³ m / 0.102163 = 3.77984×10⁻¹² m, E_C = 8.54510×10⁻¹⁶ J.

Since ħ³/(m²c) = mc²(ħ/mc)³,

c₁ = (4/3) × 7.29735×10⁻³ × 0.102163 × 8.18711×10⁻¹⁴ J × (3.86159×10⁻¹³ m)³ = 4.68627×10⁻⁵⁴ J m³.

For 1S, |ψ(0)|² = 1/(πa³) = 5.89428×10³³ m⁻³, and the one-loop logarithm is

c₁L|ψ(0)|² = 2.13805×10⁻⁵³ J m³ × 5.89428×10³³ m⁻³ = 1.260×10⁻¹⁹ J.

With m/(2πħ²a) = 3.44892×10⁴⁸ J⁻¹ m⁻³ the cubic term is

ΔE = −(4.68627×10⁻⁵⁴)² × 5.89428×10³³ × 3.44892×10⁴⁸ × 94.967/3 J = −1.413×10⁻²³ J = −h × 21.3 GHz.

The closed formula agrees: mc²(α/π)²(Zα)⁶ = 5.02252×10⁻²⁵ J, and −(8/27) × 94.967 × 5.02252×10⁻²⁵ J = −1.413×10⁻²³ J. The frozen logarithm would give −4.240×10⁻²³ J. For 2S the density is 7.36785×10³² m⁻³, one eighth as large; the one-loop logarithm is 1.575×10⁻²⁰ J and the cubic term is −1.767×10⁻²⁴ J = −h × 2.67 GHz. In both states the cubic term is −1.12×10⁻⁴ of the one-loop logarithm, because both are proportional to |ψ(0)|².

Q. So the 1S level of this ion is lowered by 21 GHz at order α²(Zα)⁶?

A. No. That figure is the value of one term of the expansion, not of the whole order. Doubling the common upper end of the three ranges replaces L by L + ln 2, and at L = 4.56 this multiplies L³ by 1.53. A change that the derivation rightly assigns to the L² coefficient is here half as large as the cubic term itself. For this ion the L², L and constant terms, which were not derived, can be as large as the cubic one, so not even the sign of the full α²(Zα)⁶ shift follows from it.

Computed results

```
polarization sum averaged over angles = 0.666667
1S constant in dpsi bracket = -2.459274
n=1: pi * (ln r coefficient of G') = 1.00001
n=2: pi * (ln r coefficient of G') = 1.00001
n=3: pi * (ln r coefficient of G') = 1.00001
frozen-log cubic coefficient = -0.88889  (-8/9 = -0.88889)
model mixed term: photon -0.00365, potential -0.00365
n=1: S(k=1e8)/(2 pi psi0^2) = 0.99972
n=1: dS/psi0^2 = -4.00000 sqrt(2k) -2.0000 ln k -1.159
n=2: S(k=1e8)/(2 pi psi0^2) = 0.99972
n=2: dS/psi0^2 = -4.00000 sqrt(2k) -2.0000 ln k +1.319
smearing, k=1e4: change/(psi0^2 k rho) = 12.328 at rho=1e-5
smearing: change(2e-5)/change(1e-5) = 1.9962
third difference of integral, L=19..22 = -0.63724  (-2/pi = -0.63662)
B63 numerical = -0.29658  (-8/27 = -0.29630)
B63 / frozen-log value = 0.33366
alpha = 7.297352564e-03,  m c^2 = 8.187106e-14 J
Z = 14,  Z alpha = 0.102163,  L = 4.56237,  L^3 = 94.967
a = 3.77984e-12 m,  hbar/(m c) = 3.86159e-13 m
E_C = 8.54510e-16 J
kappa = 2.07637e+40 kg^-2 m^-2 s^2;  in c.u. 1.61626e-05
c1 = 4.68627e-54 J m^3,  c1 L = 2.13805e-53 J m^3
m/(2 pi hbar^2 a) = 3.44892e+48 J^-1 m^-3
m c^2 (alpha/pi)^2 (Z alpha)^6 = 5.02252e-25 J
1S: |psi(0)|^2 = 5.89428e+33 m^-3
1S: one-loop log term = 1.26023e-19 J
1S: frozen-log term = -4.23976e-23 J
1S: B63 term = -1.41325e-23 J = h * -21.3287 GHz
1S: B63 term / one-loop log term = -1.1214e-04
2S: |psi(0)|^2 = 7.36785e+32 m^-3
2S: one-loop log term = 1.57528e-20 J
2S: frozen-log term = -5.29970e-24 J
2S: B63 term = -1.76657e-24 J = h * -2.6661 GHz
2S: B63 term / one-loop log term = -1.1214e-04
growth of L^3 when the cutoff is doubled = 1.5285
```
